# In-Plane Phonon Heat Conduction in Thin Films with Partially Specular Walls: a program that tests the result

```python
"""In-plane phonon heat conduction in a thin film (Fuchs-Sondheimer).
Result under test, for isotropic bulk scattering and wall specularity p:
  S = k_film/k_bulk = 1 - 3/(2 delta) * integral over mu from 0 to 1 of
      (mu - mu^3) (1-p) (1-exp(-delta/mu)) / (1 - p exp(-delta/mu))
delta = thickness / mean free path, mu = |cosine| to the film normal,
k_bulk = C v Lambda / 3 (C heat capacity per volume, v speed, Lambda path).
Independent roads: a random walk of phonons (velocity correlation integral)
and a finite-difference solution of the transport equation.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import k as k_boltzmann


def suppression(delta, p):
    """Film-to-bulk ratio; p is a number or a function of mu."""
    def integrand(mu):
        spec = p(mu) if callable(p) else p
        decay = np.exp(-delta / mu)
        lost = -np.expm1(-delta / mu)
        return (mu - mu**3) * (1 - spec) * lost / (1 - spec * decay)
    value = quad(integrand, 0, 1, epsabs=0, epsrel=1e-9, limit=300)[0]
    return 1 - 1.5 * value / delta


def local_flux(fraction, delta, p):
    """Heat flux at height fraction*d, relative to the bulk flux."""
    def integrand(mu):
        amplitude = (1 - p) / (1 - p * np.exp(-delta / mu))
        return (1 - mu**2) * amplitude * (
            np.exp(-fraction * delta / mu)
            + np.exp(-(1 - fraction) * delta / mu))
    return 1 - 0.75 * quad(integrand, 0, 1, epsabs=1e-10, limit=300)[0]


def transport_solution(delta, p, cosine=0.0, cells=400, order=32):
    """Finite-difference flux profile relative to bulk.
    Lengths are in free paths between collisions; cosine is the mean
    cosine of the collision angle (0 for isotropic scattering)."""
    nodes, weights = np.polynomial.legendre.leggauss(order)
    mu, weights = (nodes + 1) / 2, weights / 2
    h = delta / cells
    ratio = (2 * mu - h) / (2 * mu + h)
    gain = 2 * h / (2 * mu + h)
    moment = np.ones(cells)
    for _ in range(200):
        source = 1 + cosine * moment
        outgoing = np.zeros(order)
        for s in source:
            outgoing = ratio * outgoing + gain * s
        psi = p * outgoing / (1 - p * ratio**cells)
        average = np.empty((cells, order))
        for i, s in enumerate(source):
            following = ratio * psi + gain * s
            average[i] = (psi + following) / 2
            psi = following
        both = average + average[::-1]
        updated = 0.75 * both @ (weights * (1 - mu**2))
        change = np.max(np.abs(updated - moment))
        moment = updated
        if change < 1e-11:
            break
    assert change < 1e-11
    return (1 - cosine) * moment


def random_walk(delta, p, cosine, rng, count=300000, duration=10.0):
    """Velocity correlation integral relative to bulk, and its std error.
    Units: free path between collisions and speed are both 1."""
    def isotropic(n):
        uz = rng.uniform(-1, 1, n)
        phi = rng.uniform(0, 2 * np.pi, n)
        side = np.sqrt(1 - uz**2)
        return side * np.cos(phi), side * np.sin(phi), uz

    ux, uy, uz = isotropic(count)
    ux0, uy0 = ux.copy(), uy.copy()
    x, y = np.zeros(count), np.zeros(count)
    z = rng.uniform(0, delta, count)
    left = np.full(count, duration)
    finished = []
    while z.size:
        n = z.size
        to_wall = np.where(uz > 0, delta - z, -z) / uz
        to_collision = rng.exponential(size=n)
        step = np.minimum(np.minimum(to_wall, to_collision), left)
        x = x + ux * step
        y = y + uy * step
        z = np.clip(z + uz * step, 0, delta)
        left = left - step
        hit = to_wall < to_collision
        nx, ny, nz = isotropic(n)
        if cosine > 0:
            # turning some directions round gives density 1 + 3*cosine*dot
            dot = ux * nx + uy * ny + uz * nz
            turn = (rng.random(n) < 0.5 * (1 - 3 * cosine * dot)) & ~hit
            sign = np.where(turn, -1.0, 1.0)
            nx, ny, nz = sign * nx, sign * ny, sign * nz
        # Lambert emission from a diffuse wall, back into the film
        emitted = -np.sign(uz) * np.sqrt(rng.random(n))
        scale = np.where(hit, np.sqrt(1 - emitted**2) / np.hypot(nx, ny), 1.0)
        nz = np.where(hit, emitted, nz)
        specular = hit & (rng.random(n) < p)
        ux = np.where(specular, ux, nx * scale)
        uy = np.where(specular, uy, ny * scale)
        uz = np.where(specular, -uz, nz)
        alive = left > 0
        finished.append((x * ux0 + y * uy0)[~alive])
        x, y, z, left, ux, uy, uz, ux0, uy0 = [
            a[alive] for a in (x, y, z, left, ux, uy, uz, ux0, uy0)]
    samples = 1.5 * (1 - cosine) * np.concatenate(finished)
    return samples.mean(), samples.std() / np.sqrt(samples.size)


# Rough gray acoustic parameters for silicon near room temperature
thickness = 100e-9
free_path = 250e-9
heat_capacity = 0.9e6
speed = 1900.0
p_wall = 0.2
lattice_constant = 0.543e-9
mean_cosine = 0.3

delta = thickness / free_path
k_bulk = heat_capacity * speed * free_path / 3
S = suppression(delta, p_wall)

# Finite-difference transport against the closed formulas
profile = transport_solution(delta, p_wall)
assert abs(profile.mean() - S) < 1e-4
for cell in (0, 20, 100, 200):
    height = (cell + 0.5) / profile.size
    # grazing directions are coarsely sampled next to the wall
    assert abs(profile[cell] - local_flux(height, delta, p_wall)) < 2e-3
for test_delta, test_p in ((3.0, 0.5), (1.0, 0.0), (0.4, 0.9)):
    numeric = transport_solution(test_delta, test_p).mean()
    assert abs(numeric - suppression(test_delta, test_p)) < 1e-4

# Random walks: partly diffuse, fully specular, and direction-remembering
rng = np.random.default_rng(20231)
walk, walk_error = random_walk(delta, p_wall, 0.0, rng)
mirror, mirror_error = random_walk(delta, 1.0, 0.0, rng)
S_memory = transport_solution(delta / (1 - mean_cosine), p_wall,
                              mean_cosine).mean()
memory, memory_error = random_walk(delta / (1 - mean_cosine), p_wall,
                                   mean_cosine, rng)
for value, error, expected in ((walk, walk_error, S),
                               (mirror, mirror_error, 1.0),
                               (memory, memory_error, S_memory)):
    assert error < 0.015
    assert abs(value - expected) < 4 * error

# Inverse-cosine form, image sum and limiting laws
t_integral = quad(lambda t: (t**-3 - t**-5) * (1 - np.exp(-delta * t))
                  / (1 - p_wall * np.exp(-delta * t)), 1, np.inf)[0]
assert abs(1 - 1.5 * (1 - p_wall) * t_integral / delta - S) < 1e-6
image_sum = sum((1 - p_wall)**2 * n * p_wall**(n - 1)
                * suppression(n * delta, 0.0) for n in range(1, 31))
assert abs(image_sum - S) < 1e-7


def thick_limit(d, p):
    return 1 - 3 * (1 - p) / (8 * d)


def thin_limit(d, p):
    n = np.arange(1, 400)
    log_sum = (1 - p)**2 * np.sum(n**2 * p**(n - 1.0) * np.log(n))
    lead = (1 + p) / (1 - p) * (np.log(1 / d) + 1 - np.euler_gamma)
    return 0.75 * d * (lead - log_sum)


assert abs(suppression(50.0, p_wall) - thick_limit(50.0, p_wall)) < 1e-7
for test_p in (0.0, 0.2, 0.5):
    full = suppression(1e-4, test_p)
    assert abs(thin_limit(1e-4, test_p) / full - 1) < 2e-3

# Size of neglected effects
cell_density = 4 / lattice_constant**3
q_debye = (6 * np.pi**2 * cell_density)**(1 / 3)
q_middle = q_debye / 2
# Roughness law exp(-a mu^2), a = 4 q^2 eta^2, with flux-averaged value p_wall
a_rough = brentq(lambda a: -np.expm1(-a) / a - p_wall, 1e-3, 100)
flux_average = quad(lambda m: 2 * m * np.exp(-a_rough * m**2), 0, 1)[0]
assert abs(flux_average - p_wall) < 1e-8
roughness = np.sqrt(a_rough) / (2 * q_middle)
S_angle = suppression(delta, lambda m: np.exp(-a_rough * m**2))

# Spectrum: modes ~ u^2, path = shortest/u^2, u = frequency / cutoff
u_nodes, u_weights = np.polynomial.legendre.leggauss(48)
u_nodes, u_weights = (u_nodes + 1) / 2, u_weights / 2
shortest_path = free_path / 3
mode_path = shortest_path / u_nodes**2
mode_k = heat_capacity * speed / 3 * 3 * u_nodes**2 * mode_path
assert abs(np.sum(u_weights * mode_k) / k_bulk - 1) < 1e-10
S_spectrum = 0.0
S_spectrum_rough = 0.0
for u, w, path, k_mode in zip(u_nodes, u_weights, mode_path, mode_k):
    a_mode = 4 * (q_debye * u * roughness)**2
    share = w * k_mode / k_bulk
    S_spectrum += share * suppression(thickness / path, p_wall)
    S_spectrum_rough += share * suppression(
        thickness / path, lambda m, a=a_mode: np.exp(-a * m**2))

hot_path = free_path * 300 / 400
k_hot_bulk = heat_capacity * speed * hot_path / 3
k_hot_film = k_hot_bulk * suppression(thickness / hot_path, p_wall)
capacity_ceiling = 3 * cell_density * k_boltzmann

print(f"film thickness d = {thickness*1e9:.0f} nm")
print(f"mean free path = {free_path*1e9:.0f} nm")
print(f"heat capacity = {heat_capacity/1e6:.2f} MJ/(m^3 K)")
print(f"phonon speed = {speed:.0f} m/s")
print(f"specularity p = {p_wall:.2f}")
print(f"delta = d / mean free path = {delta:.3f}")
print(f"bulk conductivity = {k_bulk:.1f} W/(m K)")
print(f"suppression S = {S:.4f}")
print(f"film conductivity = {k_bulk*S:.1f} W/(m K)")
print(f"S for p = 0: {suppression(delta, 0.0):.4f}")
print(f"local flux / bulk at wall = {local_flux(0, delta, p_wall):.4f}")
print(f"local flux / bulk at midplane = {local_flux(.5, delta, p_wall):.4f}")
print(f"finite-difference S = {profile.mean():.5f}")
print(f"random-walk S = {walk:.4f} +- {walk_error:.4f}")
print(f"random-walk S at p = 1: {mirror:.4f} +- {mirror_error:.4f}")
print(f"image sum, 30 terms = {image_sum:.5f}")
print(f"thick-film law at this delta = {thick_limit(delta, p_wall):.4f}")
print(f"thin-film law at this delta = {thin_limit(delta, p_wall):.4f}")
for d_nm in (20, 50, 200, 1000, 5000):
    s_d = suppression(d_nm * 1e-9 / free_path, p_wall)
    print(f"d = {d_nm} nm: S = {s_d:.4f}, k = {k_bulk*s_d:.1f} W/(m K)")
print("Neglected effects, for the 100 nm film:")
print(f"shortest path in spectrum = {shortest_path*1e9:.1f} nm")
print(f"S, path spectrum, constant p = {S_spectrum:.4f}")
print(f"k, path spectrum, constant p = {k_bulk*S_spectrum:.1f} W/(m K)")
print(f"Debye wavenumber = {q_debye*1e-9:.2f} 1/nm")
print(f"mid-spectrum wavelength = {2*np.pi/q_middle*1e9:.2f} nm")
print(f"wavelength / thickness = {2*np.pi/q_middle/thickness:.4f}")
print(f"rms roughness matching p = {roughness*1e9:.3f} nm")
print(f"S, angle-dependent p, one path = {S_angle:.4f}")
print(f"S, path spectrum and roughness law = {S_spectrum_rough:.4f}")
print(f"k, spectrum and roughness = {k_bulk*S_spectrum_rough:.1f} W/(m K)")
print(f"mean collision cosine tried = {mean_cosine:.2f}")
print(f"S with direction memory = {S_memory:.4f}")
print(f"random walk with memory = {memory:.4f} +- {memory_error:.4f}")
print(f"400 K: path = {hot_path*1e9:.1f} nm")
print(f"400 K: bulk k = {k_hot_bulk:.1f} W/(m K)")
print(f"400 K: film k = {k_hot_film:.1f} W/(m K)")
print(f"acoustic capacity ceiling = {capacity_ceiling/1e6:.3f} MJ/(m^3 K)")
print("PASS")
```

Running it gives:

```
film thickness d = 100 nm
mean free path = 250 nm
heat capacity = 0.90 MJ/(m^3 K)
phonon speed = 1900 m/s
specularity p = 0.20
delta = d / mean free path = 0.400
bulk conductivity = 142.5 W/(m K)
suppression S = 0.5398
film conductivity = 76.9 W/(m K)
S for p = 0: 0.4698
local flux / bulk at wall = 0.4415
local flux / bulk at midplane = 0.5754
finite-difference S = 0.53982
random-walk S = 0.5454 +- 0.0042
random-walk S at p = 1: 1.0031 +- 0.0056
image sum, 30 terms = 0.53982
thick-film law at this delta = 0.2500
thin-film law at this delta = 0.3682
d = 20 nm: S = 0.2269, k = 32.3 W/(m K)
d = 50 nm: S = 0.3880, k = 55.3 W/(m K)
d = 200 nm: S = 0.6941, k = 98.9 W/(m K)
d = 1000 nm: S = 0.9251, k = 131.8 W/(m K)
d = 5000 nm: S = 0.9850, k = 140.4 W/(m K)
Neglected effects, for the 100 nm film:
shortest path in spectrum = 83.3 nm
S, path spectrum, constant p = 0.4337
k, path spectrum, constant p = 61.8 W/(m K)
Debye wavenumber = 11.39 1/nm
mid-spectrum wavelength = 1.10 nm
wavelength / thickness = 0.0110
rms roughness matching p = 0.196 nm
S, angle-dependent p, one path = 0.6508
S, path spectrum and roughness law = 0.6302
k, spectrum and roughness = 89.8 W/(m K)
mean collision cosine tried = 0.30
S with direction memory = 0.5347
random walk with memory = 0.5345 +- 0.0034
400 K: path = 187.5 nm
400 K: bulk k = 106.9 W/(m K)
400 K: film k = 64.7 W/(m K)
acoustic capacity ceiling = 1.035 MJ/(m^3 K)
PASS
```
